# Shared potential and fragment chemical potentials in partition density functional theory, part 1

(Sections cited here and not found follow in the second part.)

## Partition density functional theory: the shared potential and the fragment chemical potentials

A calculation that divides a molecule into fragments must decide how many electrons each fragment carries. One can freeze the numbers at integers, or let them float until the fragment chemical potentials are equal. Each rule fails in some systems. Frozen integers miss the minimum when charge should flow, and the equation $\mu_A=\mu_B$ has no solution when it should not. The calculation must also decide whether every fragment is embedded in a potential of its own or all in the same one. Both questions have a definite answer once the partition is defined by a minimum principle: all fragments feel one partition potential $v_p$, and one number $\mu$ is bracketed by the removal and addition chemical potentials of every fragment. The bracket closes to an equality for a fragment with a fractional electron number, and in general stays open for a fragment with an integer number.

### Definitions

The derivation is carried out on a lattice of $L\ge 2$ sites with two spin states per site, where the Fock space has finite dimension and every existence statement can be proved. The passage to the continuum is discussed where it adds assumptions. A density is a vector $n=(n_1,\dots,n_L)$, a potential is a vector $u$, and $u\cdot n=\sum_i u_i n_i$ stands for $\int u\,n$. For any potential,

$$\hat H[u]=\hat T+\hat W+u\cdot\hat n,\qquad \hat n_i=\hat n_{i\uparrow}+\hat n_{i\downarrow},\qquad \hat N=\sum_i\hat n_i, \tag{1}$$

where the kinetic energy $\hat T$ and the interaction $\hat W$ conserve the electron number and the spin. The ground energy of $\hat H[u]$ among states of $M$ electrons is $E_M[u]$, with $E_0=0$ and $M=0,\dots,2L$.

The external potential is split into $K\ge 2$ pieces, $v=\sum_\alpha v_\alpha$. Only the potential is split. Each fragment has the full $\hat T$ and $\hat W$ and lives on the whole lattice, so fragment densities overlap. A fragment state is a density operator $\Gamma$ on Fock space, positive and of unit trace, with density $n[\Gamma]=\mathrm{Tr}\,\Gamma\hat n$. The fragment energy functional and the summed fragment energy are

$$E_\alpha[n_\alpha]=\min_{\Gamma\to n_\alpha}\mathrm{Tr}\,\Gamma\hat H[v_\alpha], \tag{2}$$

$$E_f[n]=\min_{\sum_\alpha n_\alpha=n}\ \sum_\alpha E_\alpha[n_\alpha]=\min_{\{\Gamma_\alpha\}\to n}\ \sum_\alpha \mathrm{Tr}\,\Gamma_\alpha\hat H[v_\alpha]. \tag{3}$$

The minima exist because density operators form a compact set, the constraint is closed and the energy is continuous. The fragment numbers $N_\alpha=\sum_i n_{\alpha,i}$ are free in (3). Their sum equals $N=\sum_i n_i$ because the density constraint summed over sites says so, and it is not a separate condition.

Let $P_M$ project on $M$ electrons. Every operator $\hat O$ in (2) commutes with $\hat N$, so $\hat O=\sum_M P_M\hat O P_M$ and $\mathrm{Tr}\,\Gamma\hat O=\mathrm{Tr}\,(\sum_M P_M\Gamma P_M)\hat O$ by cyclicity of the trace. The blocks of $\Gamma$ between different electron numbers change neither energy nor density, and $\Gamma$ is taken block diagonal from here on: a mixture of sectors with weights $c_M=\mathrm{Tr}\,P_M\Gamma$. A sector with $c_M>0$ is called occupied.

The functional $E_f$ is convex. If $\{\Gamma_\alpha\}$ is optimal for $n$ and $\{\Gamma'_\alpha\}$ for $n'$, the mixtures $\lambda\Gamma_\alpha+(1-\lambda)\Gamma'_\alpha$ have total density $\lambda n+(1-\lambda)n'$, since the density is linear in $\Gamma$, and they are admissible trial states in (3). The energy is also linear in $\Gamma$, so

$$E_f[\lambda n+(1-\lambda)n']\le\lambda E_f[n]+(1-\lambda)E_f[n'],\qquad 0\le\lambda\le1. \tag{4}$$

This is the reason for ensembles: a mixture of two pure states of fixed number is not a pure state, and (4) would be lost. One fragment reaches every density with $0\le n_{\alpha,i}\le 2$, since the cube is the convex hull of the occupation vectors of the basis configurations. The domain of $E_f$ is therefore the cube $0\le n_i\le 2K$. A molecular density with $0<n_i<2$ on all sites is an interior point, and this is assumed throughout.

### The energy of a fragment at fractional number

In a fixed potential $u$, the lowest energy at mean number $\nu$ is found by putting each sector in its ground state and optimizing the weights:

$$\bar E(\nu;u)=\min\Big\{\sum_M c_M E_M[u]\ :\ c_M\ge0,\ \sum_M c_M=1,\ \sum_M c_M M=\nu\Big\}. \tag{5}$$

The mixing argument that gave (4) shows that $\bar E$ is convex in $\nu$. It is also linear between consecutive integers. If three weights are nonzero, the two equality constraints leave a direction in which these weights can move. The energy is linear along it, so one may move without raising the energy until a weight vanishes, and the minimum is reached with at most two sectors. For $p<\nu<p+1$ with $p$ integer these are some $M\le p$ and $M'\ge p+1$, and the energy is the chord from $(M,E_M)$ to $(M',E_{M'})$, a linear function of $\nu$. The set of chords is the same over the whole interval, and a minimum of linear functions is concave. A function both convex and concave is linear.

When $E_M$ is convex in $M$, meaning that $E_{M+1}-E_M$ does not decrease, the line $\ell(M)=E_p+(M-p)(E_{p+1}-E_p)$ lies on or below every $E_M$: going up from $p+1$ each step of $E_M$ is at least the slope of $\ell$, and going down from $p$ each step is at most that slope. Then $\sum c_M E_M\ge\sum c_M\ell(M)=\ell(\nu)$, and the bound is reached with two neighbouring sectors:

$$\bar E(p+\omega;u)=(1-\omega)E_p[u]+\omega E_{p+1}[u],\qquad 0\le\omega\le1. \tag{6}$$

Convexity in $M$ is a property of the Hamiltonian and can fail. For the on-site interaction $\hat W=U\sum_i\hat n_{i\uparrow}\hat n_{i\downarrow}$, let $\phi$ be the lowest orbital, with energy $E_1$. Doubly occupying it gives the variational bound $E_2\le 2E_1+U\sum_i|\phi_i|^4$. For $U<0$ this means $E_1>(E_0+E_2)/2$, so at $\nu=1$ the mixture of zero and two electrons lies below the one-electron state, and (6) must be replaced by (5). For $U=0$ one has $E_2=2E_1$, and $\bar E$ is a single straight line from $0$ to $2$.

The removal and addition chemical potentials are the one-sided slopes of (5):

$$\mu^-(\nu;u)=\frac{\partial\bar E}{\partial\nu}\Big|_{\nu-0},\qquad \mu^+(\nu;u)=\frac{\partial\bar E}{\partial\nu}\Big|_{\nu+0},\qquad \mu^-\le\mu^+, \tag{7}$$

with $\mu^-=-\infty$ at $\nu=0$ and $\mu^+=+\infty$ at $\nu=2L$. The inequality is convexity. At fractional $\nu$ the two slopes coincide because $\bar E$ is linear there. In the convex case (6) they are $E_{p+1}-E_p$ at fractional $\nu$, while at $\nu=p$ one has $\mu^-=E_p-E_{p-1}$ and $\mu^+=E_{p+1}-E_p$, whose difference is the fundamental gap.

### The multiplier of the density constraint

The constraint in (3) has one equation per site and receives one multiplier $w_i$ per site:

$$\mathcal L[\{\Gamma_\alpha\},w]=\sum_\alpha\mathrm{Tr}\,\Gamma_\alpha\hat H[v_\alpha]+w\cdot\Big(\sum_\alpha n[\Gamma_\alpha]-n\Big)=\sum_\alpha\mathrm{Tr}\,\Gamma_\alpha\hat H[v_\alpha+w]-w\cdot n. \tag{8}$$

The second form uses $w\cdot n[\Gamma]=\mathrm{Tr}\,\Gamma\,w\cdot\hat n$ and (1). The fragments are now uncoupled, and the same $w$ is added to each $v_\alpha$ because the constraint contains the fragment densities only through their sum. The unconstrained minimum of (8) over the ensembles is

$$D[w]=\sum_\alpha\Omega[v_\alpha+w]-w\cdot n,\qquad \Omega[u]=\min_M E_M[u], \tag{9}$$

since the minimum of $\mathrm{Tr}\,\Gamma\hat H$ over all density operators is the lowest eigenvalue of $\hat H$ on Fock space. As a minimum of functions linear in $w$, $D$ is concave. For ensembles that satisfy the constraint the multiplier term in (8) vanishes, and choosing the optimal ones gives, for every $w$,

$$D[w]\le E_f[n]. \tag{10}$$

That some $w$ turns (10) into an equality has to be shown. A vector $g$ is a subgradient of $E_f$ at $n$ if $E_f[n']\ge E_f[n]+g\cdot(n'-n)$ for all $n'$ in the domain. At an interior point one exists. The set of pairs $(n',e)$ with $e\ge E_f[n']$ is convex by (4), and $(n,E_f[n])$ lies on its boundary, so the supporting hyperplane theorem supplies $(a,b)\ne0$ with $a\cdot(n'-n)+b\,(e-E_f[n])\ge0$ on the set. Letting $e\to\infty$ shows $b\ge0$. If $b$ were zero, $a\cdot(n'-n)\ge0$ would hold for all $n'$ in a ball around $n$, which forces $a=0$. Hence $b>0$ and $g=-a/b$ is a subgradient.

Set $w=-g$. For arbitrary ensembles with total density $n'$, definition (3) and then the subgradient inequality give

$$\mathcal L\ge E_f[n']+w\cdot(n'-n)\ge E_f[n]. \tag{11}$$

Minimizing the left side yields $D[w]\ge E_f[n]$, and with (10) $D[w]=E_f[n]$. The converse holds as well. If $D[w]=E_f[n]$, then $\mathcal L\ge E_f[n]$ for all ensembles, and inserting those optimal for $n'$ gives $E_f[n']+w\cdot(n'-n)\ge E_f[n]$. Therefore

$$E_f[n]=\max_w D[w],\qquad w\ \text{maximizes}\ D\iff -w\ \text{is a subgradient of}\ E_f\ \text{at}\ n. \tag{12}$$

Take any minimizer $\{\Gamma_\alpha\}$ of (3) and any maximizer $w$ of (9). The constraint holds, so $\mathcal L=E_f[n]=D[w]$. Subtracting (9) from (8), the terms $w\cdot n$ cancel:

$$\sum_\alpha\Big\{\mathrm{Tr}\,\Gamma_\alpha\hat H[v_\alpha+w]-\Omega[v_\alpha+w]\Big\}=0. \tag{13}$$

Each bracket is non-negative by the variational principle, so each vanishes. Writing $\Gamma_\alpha$ in its eigenbasis, every state with nonzero weight must have the lowest eigenvalue. Each fragment is thus a ground ensemble of $\hat H[v_\alpha+w]$ on Fock space, with one $w$ for all fragments.

The multiplier is written as a potential and a constant,

$$w_i=v_{p,i}-\mu,\qquad \hat H[v_\alpha+w]=\hat H[v_\alpha+v_p]-\mu\hat N. \tag{14}$$

The split is a gauge choice: $v_p\to v_p+c$ with $\mu\to\mu+c$ leaves $w$ unchanged. On the lattice a convenient gauge is $\sum_i v_{p,i}=0$; in the continuum one requires $v_p\to0$ at infinity when that limit exists. Values of $\mu$ depend on the gauge, and differences of chemical potentials do not. Because $\hat N$ is constant within a sector, every occupied sector of fragment $\alpha$ holds an $M$-electron ground state of $v_\alpha+v_p$. The $p$-electron and $(p+1)$-electron components of a fractional fragment therefore see the same potential, although nothing in (3) imposed this.

In the continuum the step from (10) to (12) is an assumption. Any density can be changed by an arbitrarily small amount into one of infinite kinetic energy, so the domain has no interior and a subgradient need not exist. The existence of $v_p$ is then a representability condition on $n$. On the lattice the same failure appears on the boundary of the domain and is made explicit below.

### The chemical potentials

Let $u_\alpha=v_\alpha+v_p$ and $\varphi_\alpha(\nu)=\bar E(\nu;u_\alpha)-\mu\nu$. Minimizing $\varphi_\alpha$ over $\nu$ removes the number constraint from (5), which leaves the minimum of $\sum_M c_M(E_M[u_\alpha]-\mu M)$ over all weights. This is $\min_M(E_M[u_\alpha]-\mu M)=\Omega[v_\alpha+w]$. For the optimal ensemble, which has mean number $N_\alpha$,

$$\Omega[v_\alpha+w]=\mathrm{Tr}\,\Gamma_\alpha\big(\hat H[u_\alpha]-\mu\hat N\big)\ge\varphi_\alpha(N_\alpha)\ge\min_\nu\varphi_\alpha(\nu)=\Omega[v_\alpha+w]. \tag{15}$$

The first equality is (13), and the first inequality is the definition (5). The ends agree, so $N_\alpha$ minimizes $\varphi_\alpha$. At a minimum the left slope $\mu^-_\alpha-\mu$ cannot be positive and the right slope $\mu^+_\alpha-\mu$ cannot be negative:

$$\mu_\alpha^-\le\mu\le\mu_\alpha^+\quad\text{for every }\alpha,\qquad \mu^\pm_\alpha=\mu^\pm(N_\alpha;v_\alpha+v_p). \tag{16}$$

For a fragment with fractional $N_\alpha$ the two slopes coincide, and in the convex case

$$\mu=E_{p_\alpha+1}[v_\alpha+v_p]-E_{p_\alpha}[v_\alpha+v_p],\qquad p_\alpha<N_\alpha<p_\alpha+1. \tag{17}$$

All fractional fragments have the same chemical potential. This is the equalization, and it concerns fragments in the potential $v_\alpha+v_p$, not isolated fragments. If the envelope mixes non-neighbouring sectors $M<M'$, the slope in (17) is $(E_{M'}-E_M)/(M'-M)$. For a fragment with integer $N_\alpha$, (16) says only that $\mu$ lies in its gap. Its removal energy need not equal that of any other fragment, nor need its addition energy. The bracket closes at an integer only if the gap vanishes there, as at $N_\alpha=1$ for $U=0$.

The conditions are also sufficient. Suppose ensembles reach $\bar E(N_\alpha;v_\alpha+v_p)$, their densities sum to $n$, and (16) holds for some $\mu$. A convex $\varphi_\alpha$ with non-positive left slope and non-negative right slope at $N_\alpha$ is minimal there, so every bracket in (13) vanishes and $\sum_\alpha\mathrm{Tr}\,\Gamma_\alpha\hat H[v_\alpha]=D[w]$. The left side is at least $E_f[n]$ by (3) and the right side at most $E_f[n]$ by (10), so both equal it. A trial partition of such ensembles with a common $v_p$ is therefore optimal when the condition below holds, since some $\mu$ then satisfies (16). The condition is also necessary wherever the occupied states fix the potential up to a constant, as shown for the chain in the next section, because the trial $v_p$ then differs from a maximizer of $D$ by a constant and (16) applies to it:

$$\max_\alpha\mu^-_\alpha\le\min_\alpha\mu^+_\alpha. \tag{18}$$

Physically, (18) says that moving a small charge $\epsilon$ from $\beta$ to $\alpha$ in the fixed potentials changes the energy by $\epsilon(\mu^+_\alpha-\mu^-_\beta)$, which must not be negative for any pair.

### Uniqueness of the partition potential

Equation (13) holds for any minimizer paired with any maximizer. If $w$ and $w'$ both maximize $D$, a state $\Psi$ with nonzero weight in $\Gamma_\alpha$ is a ground state of both $\hat H[v_\alpha+w]$ and $\hat H[v_\alpha+w']$. Subtracting the two eigenvalue equations, with $\delta=w-w'$,

$$(\delta\cdot\hat n)\,\Psi=\kappa_\alpha\Psi,\qquad \kappa_\alpha=\Omega[v_\alpha+w]-\Omega[v_\alpha+w']. \tag{19}$$

The constant $\kappa_\alpha$ is the same for all occupied states of the fragment. The operator $\delta\cdot\hat n$ is diagonal in the basis of occupation configurations, so (19) demands $\delta\cdot m=\kappa_\alpha$ for the occupation vector $m$ of every configuration on which $\Psi$ has nonzero amplitude. This is the Hohenberg–Kohn argument, and it needs $\Psi$ to be nonzero on enough configurations.

For an open chain with hopping $\hat T=-t\sum_{i\sigma}(c^\dagger_{i\sigma}c_{i+1,\sigma}+\text{h.c.})$, $t>0$, and an interaction diagonal in the occupations, this can be proved. Order the creation operators by spin and then by site. A hop between neighbouring sites passes no other operator, so every off-diagonal element of $\hat H$ is $-t$ or zero, and in a block of fixed $(N_\uparrow,N_\downarrow)$ all configurations are connected by sequences of hops. If $\Psi$ is a real ground vector of the block, replacing each amplitude by its modulus leaves the diagonal energy unchanged and cannot raise the hopping energy, so $|\Psi|$ is also a ground vector. If $|\Psi_x|=0$ on a configuration $x$, the eigenvalue equation in row $x$ reads $-t\sum_y|\Psi_y|=0$ over the neighbours $y$ of $x$. These vanish too, and by connectedness so does the whole vector. A ground vector therefore has no zero amplitude. Two independent ground vectors could be combined to vanish on one configuration, so the ground state of the block is also nondegenerate.

Assume that some fragment occupies a sector with $1\le M\le 2L-1$; this is certain for a non-uniform $n$, since the empty and the full sector have uniform densities. Both Hamiltonians commute with $\hat S_z$ and with the spin ladder operators, so $\Psi$ may be projected on one block and, if it is fully polarized with $M=L$, lowered or raised once, without leaving either ground space. One spin species then has between $1$ and $L-1$ electrons. For any sites $i\ne j$ the block contains two configurations that differ only by the move of one electron from $i$ to $j$, and subtracting their conditions $\delta\cdot m=\kappa_\alpha$ gives $\delta_i=\delta_j$. Hence $\delta_i=c$, and (19) becomes

$$cM=\kappa_\alpha\quad\text{for every occupied sector } M \text{ of fragment }\alpha. \tag{20}$$

If some fragment occupies two sectors, as it must when $N_\alpha$ is fractional, (20) gives $c=0$ and $w=v_p-\mu$ is unique. If every fragment occupies one sector, $v_p$ is unique in a fixed gauge, and by (16) and its converse the maximizers of $D$ are

$$w=v_p-\mu,\qquad \mu\in\big[\mu_<,\mu_>\big],\qquad \mu_<=\max_\alpha\mu^-_\alpha,\quad \mu_>=\min_\alpha\mu^+_\alpha. \tag{21}$$

The same positivity shows where the construction breaks down. If $n_i=0$ on one site while $N>0$, every fragment must vanish there, which no ground state of a finite potential with $M\ge1$ does, so no $w$ exists. If the chain is cut into two pieces with no hopping between them, $\delta$ is forced to be constant only along the hops that remain, and a relative shift of the pieces can stay undetermined. In the continuum the positivity is replaced by the assumption that $\Psi$ does not vanish on a set of positive measure.

Uniqueness of $w$ does not by itself fix the fragment densities. For two fractional fragments with unique sector densities $n_{\alpha,M}$, a change of weights $\delta\omega_A=-\delta\omega_B$ alters the total density by $\delta\omega_A[(n_{A,p_A+1}-n_{A,p_A})-(n_{B,p_B+1}-n_{B,p_B})]$. The partition is unique unless the bracket vanishes identically.

The minimum principle gives all fragments one partition potential $v_p$, unique in a fixed gauge for the open chain with non-uniform $n$, and one $\mu$ bracketed by every fragment's removal and addition chemical potentials. What remains is to derive the functional derivatives and the partition energy, build a working algorithm, treat the limit of an empty fragment, and test the results on a four-site Hubbard chain.
